# Thermopower of a Nondegenerate Semiconductor Film: Which Average Energy Counts?: verification in Python

```python
"""
Result under test: nondegenerate diffusion thermopower of electrons,
    S = -(k/e) [ ln(Nc/n) + r + 5/2 ],
for a parabolic band and relaxation time tau proportional to E**r.
n: electron density; Nc: effective density of states; E: energy above the
band edge; zeta: electrochemical potential; T: temperature.
At n/Nc = 0.01 and r = -1/2 the magnitude should be near 569 uV/K.
S is found independently from the condition of zero electric current.
Energies are in eV, so d(zeta)/dT in eV/K equals S in V/K.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

q, hbar, m0 = const.e, const.hbar, const.m_e
kB = const.k / q                       # eV/K, also k/e in V/K
micro = 1e6

# Rough typical parameters of an epitaxial ZnO film
T_room, T_hot = 300.0, 400.0           # K
mass = 0.28                            # units of m0
mobility = 150e-4                      # m2/Vs
gap = 3.4                              # eV
optical_phonon = 0.072                 # eV
sound_speed = 6.0e3                    # m/s
thickness = 100e-9                     # m
filling, r_acoustic = 0.01, -0.5

nodes, node_weights = np.polynomial.legendre.leggauss(240)
t_grid = 3.75 * (nodes + 1)            # E = kT t^2 removes square roots
t_weights = 3.75 * node_weights


def effective_dos(T):
    return 2 * (mass * m0 * const.k * T / (2 * np.pi * hbar**2))**1.5


def thermopower_formula(n, T, r):
    return -kB * (np.log(effective_dos(T) / n) + r + 2.5)


def occupation(E, zeta, T, quantum):
    """quantum = 1: Fermi-Dirac; quantum = 0: Maxwell-Boltzmann."""
    return 1 / (np.exp((E - zeta) / (kB * T)) + quantum)


def thermopower_zero_current(n, T, r, quantum):
    """Finite-difference solution of the open-circuit condition."""
    E = kB * T * t_grid**2
    dE = 2 * kB * T * t_grid * t_weights
    dos = (2 * mass * m0 * q / hbar**2)**1.5 * np.sqrt(E) / (2 * np.pi**2)

    def density_error(zeta):
        return np.log(np.sum(dE * dos * occupation(E, zeta, T, quantum)) / n)

    zeta = brentq(density_error, -1.0, 0.2, xtol=1e-14)
    dT = 0.01

    def current(slope):
        warm = occupation(E, zeta + slope * dT, T + dT, quantum)
        cold = occupation(E, zeta - slope * dT, T - dT, quantum)
        weight = (E / (kB * T))**(1.5 + r)
        return np.sum(dE * weight * (warm - cold)) / occupation(
            0.0, zeta, T, quantum)

    return brentq(current, -3e-3, 1e-3, xtol=1e-13)


Nc = effective_dos(T_room)
n = filling * Nc
S = thermopower_formula(n, T_room, r_acoustic)

# The formula against the zero-current condition
exponents = (-0.5, 0.0, 0.5, 1.5)
for T in (T_room, T_hot):
    for r in exponents:
        numerical = thermopower_zero_current(n, T, r, 0)
        assert abs(numerical - thermopower_formula(n, T, r)) * micro < 1e-3
S_numerical = thermopower_zero_current(n, T_room, r_acoustic, 0)
assert abs(abs(S_numerical) * micro - 569) < 0.5

# Sum over wave vectors, ellipsoidal band with the same density-of-states mass.
# Wave vectors in units sqrt(m0 kT)/hbar, energies in units kT.
m_side = 0.20
m_axis = mass**3 / m_side**2
points, k_max = 70, 5.9
step = k_max / points
k = (np.arange(points) + 0.5) * step   # one octant; the others are equal
kx, ky, kz = np.meshgrid(k, k, k, indexing="ij")
x = (kx**2 + ky**2) / (2 * m_side) + kz**2 / (2 * m_axis)
boltz = np.exp(-x)
density_sum = 2 * 8 * step**3 / (2 * np.pi)**3 * boltz.sum()
Nc_reduced = Nc * (hbar / np.sqrt(m0 * const.k * T_room))**3
assert abs(density_sum / Nc_reduced - 1) < 1e-5
eta_sum = np.log(filling * Nc_reduced / density_sum)
S_axes = []
for velocity in (kx / m_side, kz / m_axis):
    weight = velocity**2 * x**r_acoustic * boltz
    S_axes.append(-kB * ((weight * x).sum() / weight.sum() - eta_sum))
assert max(abs(value - S) for value in S_axes) * micro < 0.1

# Fermi-Dirac statistics and the leading degeneracy correction
S_fermi = thermopower_zero_current(n, T_room, r_acoustic, 1)
degeneracy_shift = abs(S_fermi) - abs(S)
leading_shift = kB * (0.5 - 1 / np.sqrt(8)) * filling
assert abs(degeneracy_shift / leading_shift - 1) < 0.02


# Kane band: gamma = x + a x^2; acoustic rate proportional to density of states
def nonparabolic_shift(a):
    def gamma(y):
        return y * (1 + a * y)

    def slope(y):
        return 1 + 2 * a * y

    def integral(function):
        return quad(function, 0, 60, epsabs=1e-12, epsrel=1e-11, limit=300)[0]

    # y = s^2 in the density integral removes the square-root edge
    states = quad(lambda s: 2 * s * np.sqrt(gamma(s * s)) * slope(s * s)
                  * np.exp(-s * s), 0, 7.7, epsabs=1e-12, epsrel=1e-11)[0]
    norm = integral(lambda y: gamma(y) / slope(y)**2 * np.exp(-y))
    mean = integral(lambda y: y * gamma(y) / slope(y)**2 * np.exp(-y)) / norm
    return kB * (mean - 2 + np.log(states / (np.sqrt(np.pi) / 2)))


assert abs(nonparabolic_shift(1e-4) / (-2.25e-4 * kB) - 1) < 0.02
alpha = (1 - mass)**2 / gap            # 1/eV, two-band estimate
kane_shift = nonparabolic_shift(alpha * kB * T_room)


def wave_number_times_path(mu, m_rel):
    tau = mu * m_rel * m0 / q
    return tau, 2 * (2 * const.k * T_room) * tau / hbar


tau_film, kl_film = wave_number_times_path(mobility, mass)
tau_amorphous, kl_amorphous = wave_number_times_path(10e-4, 0.34)
assert kl_film > 1 > kl_amorphous
drag_scale = sound_speed * thickness / (mobility * T_room)

print(f"Temperature: {T_room:.0f} K; mass: {mass:.2f} m0")
print(f"Filling n/Nc: {filling:.2f}; exponent r: {r_acoustic:.1f}")
print(f"k/e: {kB*micro:.3f} uV/K; kT: {kB*T_room*1e3:.2f} meV")
print(f"Nc: {Nc*1e-6:.3e} cm^-3")
print(f"n: {n*1e-6:.3e} cm^-3")
print(f"ln(Nc/n): {np.log(Nc/n):.5f}")
print(f"Bracket ln(Nc/n)+r+5/2: {abs(S)/kB:.5f}")
print(f"Filling part of |S|: {kB*np.log(Nc/n)*micro:.2f} uV/K")
print(f"Transport part of |S|: {kB*(r_acoustic+2.5)*micro:.2f} uV/K")
print(f"S, formula: {S*micro:.2f} uV/K")
print(f"S, zero-current solution: {S_numerical*micro:.2f} uV/K")
print(f"Ellipsoid masses: {m_side:.3f}, {m_side:.3f}, {m_axis:.3f} m0")
print(f"S from k sum, side axis: {S_axes[0]*micro:.2f} uV/K")
print(f"S from k sum, long axis: {S_axes[1]*micro:.2f} uV/K")
print(f"Peltier heat per carrier |S|T: {abs(S)*T_room*1e3:.1f} meV")
print(f"Fermi-Dirac |S|: {abs(S_fermi)*micro:.2f} uV/K")
print(f"Degeneracy shift of |S|: {degeneracy_shift*micro:+.3f} uV/K")
print(f"Leading-order degeneracy shift: {leading_shift*micro:+.3f} uV/K")
for u in (0.1, 1.0):
    simple = abs(thermopower_formula(u * Nc, T_room, r_acoustic)) * micro
    full = abs(thermopower_zero_current(u * Nc, T_room, r_acoustic, 1)) * micro
    print(f"n/Nc={u:.1f}: formula {simple:.1f}, Fermi-Dirac {full:.1f} uV/K")
for r in exponents[1:]:
    value = abs(thermopower_formula(n, T_room, r)) * micro
    print(f"|S| for r={r:.1f}: {value:.1f} uV/K")
print(f"Gap: {gap:.1f} eV; Kane alpha: {alpha:.3f} 1/eV")
print(f"Nonparabolic shift of |S|: {kane_shift*micro:+.2f} uV/K")
S_hot = thermopower_formula(n, T_hot, r_acoustic)
print(f"|S| at {T_hot:.0f} K, same n: {abs(S_hot)*micro:.1f} uV/K")
S_more = thermopower_formula(1.1 * n, T_room, r_acoustic)
print(f"Change of |S| for n up 10%: {(abs(S_more)-abs(S))*micro:+.2f} uV/K")
print(f"Optical phonon energy: {optical_phonon*1e3:.0f} meV")
print(f"Optical phonon energy/kT: {optical_phonon/(kB*T_room):.2f}")
print(f"Film mobility: {mobility*1e4:.0f} cm2/Vs")
print(f"Sound speed: {sound_speed/1e3:.1f} km/s")
print(f"Film thickness: {thickness*1e9:.0f} nm")
print(f"Drag if acoustic phonons take all momentum, path = thickness: {drag_scale*micro:.0f} uV/K")
print(f"Film relaxation time: {tau_film*1e15:.1f} fs; kl: {kl_film:.2f}")
print("Amorphous comparison: mass 0.34 m0, mobility 10 cm2/Vs")
print(f"Amorphous time: {tau_amorphous*1e15:.2f} fs; kl: {kl_amorphous:.2f}")
print("verified")
```

Running it gives:

```
Temperature: 300 K; mass: 0.28 m0
Filling n/Nc: 0.01; exponent r: -0.5
k/e: 86.173 uV/K; kT: 25.85 meV
Nc: 3.718e+18 cm^-3
n: 3.718e+16 cm^-3
ln(Nc/n): 4.60517
Bracket ln(Nc/n)+r+5/2: 6.60517
Filling part of |S|: 396.84 uV/K
Transport part of |S|: 172.35 uV/K
S, formula: -569.19 uV/K
S, zero-current solution: -569.19 uV/K
Ellipsoid masses: 0.200, 0.200, 0.549 m0
S from k sum, side axis: -569.19 uV/K
S from k sum, long axis: -569.19 uV/K
Peltier heat per carrier |S|T: 170.8 meV
Fermi-Dirac |S|: 569.32 uV/K
Degeneracy shift of |S|: +0.126 uV/K
Leading-order degeneracy shift: +0.126 uV/K
n/Nc=0.1: formula 370.8, Fermi-Dirac 372.0 uV/K
n/Nc=1.0: formula 172.3, Fermi-Dirac 184.0 uV/K
|S| for r=0.0: 612.3 uV/K
|S| for r=0.5: 655.4 uV/K
|S| for r=1.5: 741.5 uV/K
Gap: 3.4 eV; Kane alpha: 0.152 1/eV
Nonparabolic shift of |S|: -0.69 uV/K
|S| at 400 K, same n: 606.4 uV/K
Change of |S| for n up 10%: -8.21 uV/K
Optical phonon energy: 72 meV
Optical phonon energy/kT: 2.79
Film mobility: 150 cm2/Vs
Sound speed: 6.0 km/s
Film thickness: 100 nm
Drag if acoustic phonons take all momentum, path = thickness: 133 uV/K
Film relaxation time: 23.9 fs; kl: 3.75
Amorphous comparison: mass 0.34 m0, mobility 10 cm2/Vs
Amorphous time: 1.93 fs; kl: 0.30
verified
```
